# Field-enhanced Shockley–Read–Hall rates: the Hurkx factor

A carrier bound to a trap in a depletion layer can leave it by a mixed path: thermal excitation through part of the trap depth, then tunnelling through the remaining barrier, which the field has made thin. The derivation below finds the factor by which this path raises the trap's emission and capture rates, and carries it into the Shockley–Read–Hall (SRH) formula.

## Premises and conventions

The elementary charge is $q>0$, and $F>0$ is the magnitude of the electric field. Energies are electron energies, and $T$ is the uniform lattice temperature. The trap sits at $x=0$ with level $E_T$ in the gap. Its depths are $\Delta_n=E_C(0)-E_T$ and $\Delta_p=E_T-E_V(0)$, so that $\Delta_n+\Delta_p=E_g$.

1. **Uniform field.** With $x$ measured in the direction in which the conduction band falls, $E_C(x)=E_C(0)-qFx$. This holds over at least the distance $\Delta_n/(qF)$, and the valence band is tilted uniformly over at least $\Delta_p/(qF)$ on the opposite side.
2. **Barrier.** In the gap the electron has a constant effective mass $m_n$. The trap potential is short-ranged, so no Coulomb term is added to $E_C(x)$. Transmission below the band edge is given by the WKB exponential with unit prefactor; above the edge it is one.
3. **Excitation.** Escape at energies between $E$ and $E+dE$ has the rate $A\,e^{-(E-E_T)/kT}P(E)\,dE$ for $E\ge E_T$. Here $P$ is the transmission, and $A$ depends on neither energy nor field.
4. **Statistics.** The carriers are nondegenerate. Each band has a quasi-Fermi level that is constant along the tunnelling path. The trap has a single level with degeneracy factor one.
5. **Balance.** The trap occupation is stationary, and the trap exchanges carriers with the two bands through the paths just described.

The hole obeys the same premises with $m_p$, $\Delta_p$ and the valence band in place of $m_n$, $\Delta_n$ and the conduction band.

## The enhancement as an integral over tunnelling depth

Let $\varepsilon=E_C(0)-E$ be the depth below the local band edge at which the electron leaves the trap. Since $E-E_T=\Delta_n-\varepsilon$, premise 3 gives the total emission rate

$$
e_n=A\,e^{-\Delta_n/kT}\left[\int_{-\infty}^{0}e^{\varepsilon/kT}\,d\varepsilon+\int_0^{\Delta_n}e^{\varepsilon/kT}P(\varepsilon)\,d\varepsilon\right].
$$

The first integral covers energies above the edge, where $P=1$, and equals $kT$. It yields the purely thermal rate

$$
e_{n0}=A\,kT\,e^{-\Delta_n/kT}.
$$

Dividing by this rate gives

$$
e_n=e_{n0}(1+\Gamma_n),\qquad
\Gamma_n=\frac{1}{kT}\int_0^{\Delta_n}e^{\varepsilon/kT}P(\varepsilon)\,d\varepsilon. \tag{1}
$$

The 1 in $1+\Gamma_n$ is thus emission over the barrier, and $\Gamma_n$ is emission through it.

## Transmission of the triangular barrier

At depth $\varepsilon$ the barrier height above the electron's energy is $\varepsilon-qFx$. It vanishes at the turning point $x_t=\varepsilon/(qF)$. The WKB exponential is therefore

$$
P(\varepsilon)=\exp\left[-\frac{2}{\hbar}\int_0^{x_t}\sqrt{2m_n(\varepsilon-qFx)}\,dx\right].
$$

The substitution $x=x_t y$ turns the integral into $x_t\sqrt{2m_n\varepsilon}\int_0^1\sqrt{1-y}\,dy$, and the last factor is $2/3$. Hence

$$
P(\varepsilon)=\exp\left[-\frac{4\sqrt{2m_n}\,\varepsilon^{3/2}}{3q\hbar F}\right]. \tag{2}
$$

Now measure the depth in thermal units, $z=\varepsilon/kT$, and write $a_n=\Delta_n/kT$. Equations (1) and (2) combine to

$$
\Gamma_n=\int_0^{a_n}e^{g(z)}\,dz,\qquad g(z)=z-\kappa z^{3/2},\qquad
\kappa=\frac{4\sqrt{2m_n(kT)^3}}{3q\hbar F}. \tag{3}
$$

The linear term is the gain in Boltzmann weight from a smaller thermal excitation. The other term is the cost of a thicker barrier.

## The optimal depth

The derivative $g'(z)=1-\tfrac32\kappa z^{1/2}$ vanishes at

$$
z=\lambda\equiv\frac{4}{9\kappa^2}. \tag{4}
$$

Because $g''(z)=-\tfrac34\kappa z^{-1/2}<0$, this point is the maximum. From (4), $\kappa=2/(3\sqrt\lambda)$, so the maximum value is

$$
g(\lambda)=\lambda-\tfrac23\lambda=\tfrac13\lambda .
$$

To express $\lambda$ through the field, square $\kappa$ in (3):

$$
\kappa^2=\frac{32\,m_n(kT)^3}{9q^2\hbar^2F^2},
\qquad
\lambda=\frac{q^2\hbar^2F^2}{8m_n(kT)^3}.
$$

This suggests the characteristic field

$$
F_{\Gamma,n}=\frac{\sqrt{24\,m_n(kT)^3}}{q\hbar}, \tag{5}
$$

in terms of which

$$
\lambda=3\left(\frac{F}{F_{\Gamma,n}}\right)^2,\qquad
g(\lambda)=\left(\frac{F}{F_{\Gamma,n}}\right)^2. \tag{6}
$$

The dominant depth below the band edge is $\varepsilon^*=\lambda kT$. It grows as $F^2$.

## Saddle-point evaluation

Suppose first that the upper limit in (3) may be moved to infinity; the next section gives the condition. Set $z=\lambda s^2$, so that $dz=2\lambda s\,ds$ and

$$
g=\lambda\left(s^2-\tfrac23s^3\right).
$$

The maximum now lies at $s=1$ for every field. With $s=1+t$, expansion of the powers gives the identity

$$
s^2-\tfrac23s^3=\tfrac13-t^2-\tfrac23t^3,
$$

and the integral becomes

$$
\Gamma_n=2\lambda e^{\lambda/3}\int_{-1}^{\infty}(1+t)\,e^{-\lambda t^2}e^{-2\lambda t^3/3}\,dt. \tag{7}
$$

For large $\lambda$, Laplace's method applies: the exponent has a single maximum on the range, it lies in the interior, and its second derivative there is nonzero. The integral is then governed by $t$ of order $\lambda^{-1/2}$, for which $\lambda t^3$ is of order $\lambda^{-1/2}$. To leading order $(1+t)e^{-2\lambda t^3/3}$ is replaced by 1 and the lower limit by $-\infty$. The remaining Gaussian integral is $\sqrt{\pi/\lambda}$, so

$$
\Gamma_n\simeq2\sqrt{\pi\lambda}\,e^{\lambda/3}.
$$

Inserting (6) gives the Hurkx field-enhancement factor:

$$
\boxed{\;\Gamma_n\simeq2\sqrt{3\pi}\,\frac{F}{F_{\Gamma,n}}\exp\left[\left(\frac{F}{F_{\Gamma,n}}\right)^2\right]\;} \tag{8}
$$

The first correction follows from the same expansion. Terms odd in $t$ integrate to zero. The even terms of relative order $1/\lambda$ are $-\tfrac23\lambda t^4$ and $+\tfrac29\lambda^2t^6$. The Gaussian averages are $\langle t^4\rangle=3/(4\lambda^2)$ and $\langle t^6\rangle=15/(8\lambda^3)$, so the correction factor is

$$
1-\frac{1}{2\lambda}+\frac{5}{12\lambda}+O(\lambda^{-2})=1-\frac{1}{12\lambda}+O(\lambda^{-2}). \tag{9}
$$

## Conditions on the field

Two conditions entered. The first is that $\lambda$ be large, which sets a lower end to the field range of (8). The second concerns the upper limit $a_n$, where the electron tunnels straight from the trap level without thermal excitation.

Let $a_n>\lambda$. The function $g$ is concave, so it lies below its tangent at $a_n$, whose slope is $g'(a_n)=1-\sqrt{a_n/\lambda}<0$. The part of the integral beyond $a_n$ is therefore bounded by

$$
\int_{a_n}^{\infty}e^{g(z)}\,dz\le\frac{e^{g(a_n)}}{\sqrt{a_n/\lambda}-1}. \tag{10}
$$

Write $a_n=\rho\lambda$ with fixed $\rho>1$. Then $g(a_n)=\lambda(\rho-\tfrac23\rho^{3/2})$, which is below the maximum $\lambda/3$ by an amount proportional to $\lambda$. Relative to (8), the omitted part thus vanishes exponentially as $\lambda$ grows, and moving the limit to infinity is justified.

The condition $\lambda<a_n$ says that the optimal energy lies above the trap level:

$$
3\left(\frac{F}{F_{\Gamma,n}}\right)^2kT<\Delta_n
\quad\Longleftrightarrow\quad
F<\frac{kT\sqrt{8m_n\Delta_n}}{q\hbar}. \tag{11}
$$

If $\lambda>a_n$, the integrand in (3) rises all the way to the trap level. The saddle then lies outside the integration range, and (8) no longer follows. The integral (3) itself requires neither condition.

## Capture and the modified SRH formula

Let $f$ be the probability that the trap holds an electron. Without tunnelling, an empty trap captures electrons at the rate $c_nn$, where $n$ is the local electron density. Detailed balance at equilibrium fixes the thermal emission rate as

$$
e_{n0}=c_nn_1,\qquad n_1=N_Ce^{-\Delta_n/kT},
$$

where $N_C$ is the effective density of states of the conduction band. Similarly $p_1=N_Ve^{-\Delta_p/kT}$ for holes, and $n_1p_1=N_CN_Ve^{-E_g/kT}=n_i^2$.

With tunnelling, emission is larger by $1+\Gamma_n$. The equilibrium occupation of the trap is still the Fermi function, so detailed balance requires capture to be larger by the same factor.

Away from equilibrium, a shift of the electron quasi-Fermi level multiplies the occupation of every band state along the path by one common Boltzmann factor. It multiplies $n$ by that factor too. The capture rate of an empty trap is therefore $c_n(1+\Gamma_n)n$.

Define $\alpha_n=c_n(1+\Gamma_n)$ and $\alpha_p=c_p(1+\Gamma_p)$. In the steady state the net electron capture equals the net hole capture:

$$
\alpha_n[n(1-f)-n_1f]=\alpha_p[pf-p_1(1-f)].
$$

Solving this linear equation gives

$$
f=\frac{\alpha_nn+\alpha_pp_1}{\alpha_n(n+n_1)+\alpha_p(p+p_1)}.
$$

Let $N_t$ be the trap density. The net recombination rate per volume is $U=N_t\alpha_n[n(1-f)-n_1f]$. Inserting $f$, the terms in $n^2$, $nn_1$ and $np_1$ cancel in the numerator, which leaves

$$
U=\frac{N_t\alpha_n\alpha_p(np-n_i^2)}{\alpha_n(n+n_1)+\alpha_p(p+p_1)}.
$$

With the zero-field lifetimes $\tau_n=1/(c_nN_t)$ and $\tau_p=1/(c_pN_t)$, this becomes

$$
U=\frac{np-n_i^2}{\dfrac{\tau_p}{1+\Gamma_p}(n+n_1)+\dfrac{\tau_n}{1+\Gamma_n}(p+p_1)}. \tag{12}
$$

This is the SRH formula with each lifetime replaced according to

$$
\tau_n\to\frac{\tau_n}{1+\Gamma_n},\qquad \tau_p\to\frac{\tau_p}{1+\Gamma_p}.
$$

In a reverse-biased depletion layer with $n\ll n_1$, $p\ll p_1$ and $np\ll n_i^2$, the generation rate is $G=-U$. For a level with $n_1=p_1=n_i$,

$$
G=\frac{n_i}{\dfrac{\tau_p}{1+\Gamma_p}+\dfrac{\tau_n}{1+\Gamma_n}}. \tag{13}
$$

Its contribution to the reverse current density is $q\int G\,dx$ over the depletion layer. Electron and hole emission alternate at each trap, so their waiting times add in the denominator.

## Illustration: a small-mass photodiode absorber

Consider a model absorber layer for an InGaAs photodiode at $T=$ 300 K, in a field of 1.5 × 10⁷ V/m. The assumed parameters are an electron mass of 0.04 $m_e$, a hole mass of 0.45 $m_e$, where $m_e$ is the free-electron mass, a gap of 0.75 eV, and equal zero-field lifetimes $\tau_n=\tau_p=$ 500 ns. The results belong to this model.

**Trap level.** Take the level with $n_1=p_1$, and let the same masses fix the densities of states of parabolic bands, so that $N_C/N_V=(m_n/m_p)^{3/2}$. Then $\Delta_n-\Delta_p=kT\ln(N_C/N_V)$, and with $\Delta_n+\Delta_p=E_g$,

$$
\Delta_n=\frac{E_g}{2}+\frac34kT\ln\frac{m_n}{m_p}.
$$

This gives $\Delta_n=$ 0.328 eV and $\Delta_p=$ 0.422 eV. Premise 1 then requires a uniform field over 21.9 nm on the electron side and 28.1 nm on the hole side.

**Electrons.** Equation (5) gives $F_{\Gamma,n}=$ 1.48 × 10⁷ V/m, hence $F/F_{\Gamma,n}=$ 1.02 and $\lambda=$ 3.10. The optimal depth is $\varepsilon^*=$ 80.2 meV, which lies above the trap level, as (11) demands. The field limit in (11) is 3.03 × 10⁷ V/m. The closed form (8) yields

$\Gamma_n=$ 17.5.

Numerical integration of (3) up to the trap level gives 16.2, so the closed form is high by 8.4 percent. With the closed form, the electron lifetime falls from 500 ns to 27.0 ns.

**Holes.** The larger mass raises the characteristic field to $F_{\Gamma,p}=$ 4.95 × 10⁷ V/m. The corresponding $\lambda$ is 0.276, which is below one, so the large-$\lambda$ premise of (8) is not met. The integral (3), written with the hole parameters, gives $\Gamma_p=$ 1.55.

**Generation.** For equal lifetimes, (13) gives the ratio to the zero-field rate:

$$
\frac{G(F)}{G(0)}=\frac{2}{\dfrac{1}{1+\Gamma_n}+\dfrac{1}{1+\Gamma_p}}.
$$

Its value is 4.49. The hole term is the larger one in the denominator. Even an unlimited increase of $\Gamma_n$ at this $\Gamma_p$ would keep the ratio below $2(1+\Gamma_p)=$ 5.10. The small electron mass thus shortens the electron lifetime strongly, while the slower hole emission limits the gain in generation current.